\section*{Electronic polarisability of silica from its optical permittivity}

\section*{Question}

Silica glass is transparent and electrically insulating. Its relative permittivity for visible light is $\varepsilon=2.1$, and it contains $N=2.2\times10^{22}$ SiO$_2$ formula units per cubic centimetre. Both are rough typical values. Treat each formula unit as a point dipole with isotropic polarisability $\alpha$, defined by $p=\alpha E_{\rm loc}$, where $E_{\rm loc}$ is the field that all other charges produce at the unit.

Use atomic units in the algebra, so that $4\pi\varepsilon_0=1$: a charge $q$ produces the field $q/r^2$, and a polarisability is a volume. The macroscopic field $E$ is the average field in the material, and $P$ is the dipole moment per volume. Both point along $z$.

\section*{Part (a): the distant matter}

\textit{Cut an imaginary sphere of radius $R$ around one formula unit. Find the field at its centre due to the polarised matter outside, beyond the macroscopic field $E$.}

\textbf{Answer.} Let $R$ be large compared with the spacing of the units, so that the matter outside can be treated as a continuum of uniform polarisation $P$. Removing the sphere exposes bound charge on its wall. The surface density is $\sigma=\mathbf P\cdot\mathbf n$, where $\mathbf n$ points out of the dielectric. At the wall of a cavity that direction is inward, $\mathbf n=-\hat{\mathbf r}$, so
\begin{equation}
\sigma=-P\cos\theta .
\end{equation}

A patch of area $R^2d\Omega$ at position $R\hat{\mathbf r}$ carries the charge $\sigma R^2d\Omega$. Its field at the centre points along $-\hat{\mathbf r}$ if the charge is positive. The $z$ component is therefore
\begin{equation}
dE_z=-\cos\theta\,\frac{\sigma R^2d\Omega}{R^2}
=P\cos^2\theta\,d\Omega .
\end{equation}
The two minus signs have cancelled, and so has $R$. The transverse components vanish on integration over the azimuth. With $d\Omega=2\pi\sin\theta\,d\theta$ and $u=\cos\theta$,
\begin{equation}
E_{\rm wall}=2\pi P\int_{-1}^{1}u^2\,du
=2\pi P\,\frac23=\frac{4\pi}{3}P .
\end{equation}
This field reinforces the polarisation. Charges on the outer surface of the sample are not counted here, because their field is already part of $E$.

\section*{Part (b): the nearby dipoles}

\textit{Show that the dipoles inside the sphere contribute no field at its centre if the units form a lattice with cubic symmetry about that centre. What happens if the lattice is stretched?}

\textbf{Answer.} A dipole $p$ along $z$, placed at $(x,y,z)$ from the centre, produces there
\begin{equation}
E_z=p\,\frac{3z^2-r^2}{r^5},\qquad
E_x=p\,\frac{3xz}{r^5},\qquad
E_y=p\,\frac{3yz}{r^5}.
\end{equation}
All dipoles are equal, so $p$ comes out of the sums. Cubic symmetry contains the threefold rotation that permutes $x,y,z$, which gives
\begin{equation}
\sum\frac{x^2}{r^5}=\sum\frac{y^2}{r^5}=\sum\frac{z^2}{r^5}
=\frac13\sum\frac{r^2}{r^5}.
\end{equation}
Hence $\sum(3z^2-r^2)/r^5=0$. The symmetry also contains half-turns about the cube axes. The half-turn about $x$ sends $(x,y,z)$ to $(x,-y,-z)$ and reverses the sign of $xz$, while that about $y$ reverses $yz$. The transverse sums therefore vanish too.

Without cubic symmetry the sum generally does not vanish. Take a simple cubic lattice of unit spacing and stretch it by 10\% along $z$. The two neighbours on the $z$ axis now give $2\times2/1.1^3=3.01$ in units of $p$, while the four in the transverse plane still give $-4$. The polarisation is $P=p/1.1$, so the wall field is $4.189/1.1=3.81$ in the same units. The six neighbours alone thus contribute $-0.99/3.81=-0.26$ of the wall field. Summing over a sphere of radius 20 spacings gives $-0.282$. The last digit depends on the radius: radii between 10 and 30 spacings give values from $-0.279$ to $-0.284$, and the converged sum is $-0.283$. The neighbours whose fields assist the polarisation have moved away, and for a field along the stretch the local field is reduced.

A glass has no lattice. Its isotropy makes the sum vanish on average over sites, but not at each site. Part (g) examines the consequence.

\section*{Part (c): the relation}

\textit{Derive the relation between $\varepsilon$, $N$ and $\alpha$, and discuss its limits for small and large $N\alpha$.}

\textbf{Answer.} From (a) and (b),
\begin{equation}
E_{\rm loc}=E+\frac{4\pi}{3}P .
\end{equation}
The definition of permittivity is $P=\varepsilon_0(\varepsilon-1)E$. In atomic units $\varepsilon_0=1/(4\pi)$, so
\begin{equation}
P=\frac{\varepsilon-1}{4\pi}E .
\end{equation}
Substitution gives the local field in terms of the macroscopic one:
\begin{equation}
E_{\rm loc}=E+\frac{\varepsilon-1}{3}E=\frac{\varepsilon+2}{3}E .
\end{equation}
The microscopic expression for the polarisation is $P=Np=N\alpha E_{\rm loc}$. Equating the two forms of $P$ and cancelling $E$,
\begin{equation}
\frac{\varepsilon-1}{4\pi}=N\alpha\,\frac{\varepsilon+2}{3}
\quad\Longrightarrow\quad
\frac{\varepsilon-1}{\varepsilon+2}=\frac{4\pi}{3}N\alpha .
\label{cm}
\end{equation}
This is the Clausius--Mossotti relation.

To study its limits, write $x=4\pi N\alpha/3$. Then $\varepsilon-1=x\varepsilon+2x$, so $\varepsilon(1-x)=1+2x$, and
\begin{equation}
\varepsilon-1=\frac{1+2x-(1-x)}{1-x}=\frac{3x}{1-x}.
\label{inverse}
\end{equation}
For $x\ll1$ this becomes $\varepsilon-1\simeq3x=4\pi N\alpha$, the result for independent dipoles in the field $E$. As $x$ approaches 1 from below, $\varepsilon$ diverges: in this model a uniform polarisation could sustain itself at $E=0$. Other patterns can do so earlier. On a simple cubic lattice, columns of dipoles that alternate in direction sustain themselves at $x\simeq0.78$. Such divergences also mark the end of linear response, since no real dipole grows without bound.

\section*{Part (d): the polarisability of silica}

\textit{Calculate $\alpha$ per formula unit in cubic angstroms. Check the given $N$ against a mass density of about 2.2 g/cm$^3$ and a molar mass of 60.08 g/mol.}

\textbf{Answer.} The mass density divided by the molar mass, times Avogadro's constant, gives $2.205\times10^{22}$ cm$^{-3}$, in agreement with the given value. Since 1 cm$^3$ is $10^{24}$ \AA$^3$, $N=0.0220$ \AA$^{-3}$, or one formula unit per 45.45 \AA$^3$.

Solving \eqref{cm} for $\alpha$ and inserting the numbers,
\begin{align}
\frac{\varepsilon-1}{\varepsilon+2}&=\frac{1.1}{4.1}=0.26829,\\
\frac{4\pi N}{3}&=0.09215\ \text{\AA}^{-3},\\
\alpha&=\frac{0.26829}{0.09215\ \text{\AA}^{-3}}
=2.911\ \text{\AA}^3\simeq2.9\ \text{\AA}^3 .
\end{align}
In atomic units this is 19.65 bohr$^3$. The quotient of a pure number and an inverse volume is a volume, as required.

At optical frequencies the ions are too heavy to follow the field, so this is the electronic polarisability. It belongs to a formula unit within the network. It should not be read as the polarisability of a free SiO$_2$ molecule, whose bonding is different.

\section*{Part (e): local field and rounded data}

\textit{What value follows if the local field is wrongly set equal to $E$? How far can $\alpha$ move if $\varepsilon$ and $N$ are known only to the digits given?}

\textbf{Answer.} With $E_{\rm loc}=E$ one has $(\varepsilon-1)/(4\pi)=N\alpha'$, hence
\begin{equation}
\alpha'=\frac{\varepsilon-1}{4\pi N}=\frac{\varepsilon+2}{3}\,\alpha
=1.3667\times2.911\ \text{\AA}^3=3.98\ \text{\AA}^3 .
\end{equation}
The factor 1.3667 is $E_{\rm loc}/E$. In this model a formula unit feels a field 37\% stronger than the average one, so a smaller polarisability suffices to produce the same $P$.

For the rounding, take the logarithm of $\alpha=3(\varepsilon-1)/[4\pi N(\varepsilon+2)]$ and differentiate:
\begin{align}
\frac{d\alpha}{\alpha}
&=\left(\frac1{\varepsilon-1}-\frac1{\varepsilon+2}\right)d\varepsilon-\frac{dN}{N}\nonumber\\
&=\frac{3\,d\varepsilon}{(\varepsilon-1)(\varepsilon+2)}-\frac{dN}{N}.
\label{sens}
\end{align}
A rounding error of 0.05 in $\varepsilon$ changes $\alpha$ by $0.15/(1.1\times4.1)=3.3\%$. An error of $0.05\times10^{22}$ cm$^{-3}$ in $N$ changes it by 2.3\%. The errors add when $\varepsilon$ is high and $N$ low, or the reverse. Evaluating the full formula at those corners gives 3.08 and 2.75 \AA$^3$. The third decimal in 2.911 is useful for checking arithmetic, but has no physical weight.

\section*{Part (f): a static field}

\textit{The static permittivity of silica is about 3.9. Apply the same relation and interpret the difference.}

\textbf{Answer.} At fixed $N$,
\begin{equation}
\alpha_{\rm static}=\frac{1}{0.09215\ \text{\AA}^{-3}}\,\frac{2.9}{5.9}
=5.33\ \text{\AA}^3 .
\end{equation}
In a slow field the positive and negative ions also move apart. If the electronic and ionic dipoles both respond linearly to the same local field, their polarisabilities add, and the ionic part is $5.33-2.91=2.42$ \AA$^3$. The value 3.9 is the one usual for thermal oxide; with 3.8, often quoted for bulk fused silica, the ionic part would be 2.33 \AA$^3$. Either is an effective value, since ionic motion in a bonded network is less well described by one isotropic point dipole. It also depends strongly on where the dipoles are placed: with all the polarisability on the oxygens, as in the second model of part (g), the ionic part for 3.9 falls to about 1.6 \AA$^3$.

The polarisability has grown by the factor $5.33/2.911=1.83$, but $\varepsilon-1$ has grown by $2.9/1.1=2.64$. The rest comes from the local-field factor, which rises from $4.1/3$ to $5.9/3$, a ratio of 1.44. Indeed $1.83\times1.44=2.64$.

This choice matters in devices. The capacitance of an oxide layer at low frequency is governed by the static permittivity, whereas light is refracted according to the optical one. Using 3.9 in part (d) would attribute ionic motion to the electrons.

\section*{Part (g): the missing cubic symmetry}

\textit{Consider identical isotropic point dipoles at arbitrary positions, repeated periodically. Show that, for a given direction-averaged $\varepsilon$, the Clausius--Mossotti value of $\alpha$ is an upper bound. Comment on its size for silica.}

\textbf{Answer.} Let a box of volume $V$ hold $n$ sites, each of polarisability $a$, with site density $\rho=n/V$. The dipoles obey
\begin{equation}
\frac{\mathbf p_i}{a}=\mathbf E+\sum_j\mathsf T_{ij}\mathbf p_j ,
\end{equation}
where $\mathsf T_{ij}$ gives the field at site $i$ of dipole $j$ and its periodic images. A dipole's field on itself is excluded. The periodic potential has zero average field, so $\mathbf E$ is the macroscopic field.

The matrix $\mathsf T$ is real and symmetric, with eigenvalues $\lambda_m$ and orthonormal eigenvectors $v_m$. Let $u_c$ be the vector with a unit entry along direction $c$ at every site. For a field $E$ along $c$, expansion in eigenvectors gives
\begin{equation}
p=E\sum_m\frac{v_m\,(v_m\cdot u_c)}{1/a-\lambda_m},\qquad
P_c=\frac{u_c\cdot p}{V}.
\end{equation}
Using $\varepsilon=1+4\pi P_c/E$ and averaging over the three directions,
\begin{equation}
\varepsilon=1+\frac{4\pi}{V}\sum_m\frac{w_m}{1/a-\lambda_m},\qquad
w_m=\frac13\sum_c(v_m\cdot u_c)^2 .
\label{spectral}
\end{equation}
The weights are non-negative, and their sum is $\frac13\sum_c u_c\cdot u_c=n$.

Next find the weighted mean of $\lambda$. Let $G$ be the periodic potential of a unit charge with a uniform neutralising background. The backgrounds cancel when two opposite charges form a dipole, so $\mathsf T_{ij}=\nabla\nabla G(\mathbf r_i-\mathbf r_j)$. Away from the charge, the background of density $-1/V$ gives $\nabla^2G=4\pi/V$. For $i=j$ the charge's own $1/r$ is removed, and the remainder has the same Laplacian. Every block therefore has trace $4\pi/V$, and
\begin{equation}
\bar\lambda=\frac1n\sum_mw_m\lambda_m
=\frac1{3n}\sum_{ij}{\rm tr}\,\mathsf T_{ij}
=\frac{n^2}{3n}\frac{4\pi}{V}=\frac{4\pi\rho}{3}.
\end{equation}

Assume that all $\lambda_m<1/a$, so that the unpolarised state is stable against patterns with the period of the box. Patterns of longer period, such as the alternating columns of part (c) for a one-site box, can become unstable earlier. The function $1/(1/a-\lambda)$ is then convex, and its mean is at least its value at the mean:
\begin{equation}
\varepsilon\ \ge\ 1+\frac{4\pi\rho}{1/a-4\pi\rho/3}
=1+\frac{4\pi\rho a}{1-4\pi\rho a/3}.
\end{equation}
The right side is \eqref{inverse} with $N\alpha=\rho a$. Each term of \eqref{spectral} increases with $a$, because $a/(1-a\lambda)$ has the derivative $1/(1-a\lambda)^2>0$. To bring $\varepsilon$ down to the given value, $a$ must be no larger than the Clausius--Mossotti value. Equality holds when, for every direction of $\mathbf E$, all sites feel the same local field and it points along $\mathbf E$. This is the case when the surroundings of every site have cubic symmetry. Solving the coupled equations at the density of silica with the $\alpha$ of part (d) returns $\varepsilon=2.100000$ for both simple cubic and diamond lattices.

Two models indicate the size of the error, with $\varepsilon=2.1$ and $N$ held fixed. In the first, whole formula units sit at random positions at least 3.0 \AA\ apart. Five boxes of 64 units give a mean $\alpha$ of 2.856 \AA$^3$, which is 1.9\% below the Clausius--Mossotti value. The standard deviation between boxes is 0.004 \AA$^3$. Boxes of 200 units give nearly the same shift, 1.8\%, but the assumed smallest separation matters much more: the shift is about 1.6\% for 3.1 \AA, 2.7\% for 2.8 \AA\ and 5.5\% for 2.5 \AA.

In the second, silicon atoms form a diamond lattice of cube edge 7.138 \AA, and all the polarisability sits on oxygen atoms at the bond midpoints. There are two oxygens per formula unit, so $\rho=2N$ and $a=\alpha/2$. The result is 2.67 \AA$^3$ per SiO$_2$, a reduction of 8.3\%. The crystal as a whole is cubic, but each oxygen has a special axis along its bond, so the argument of part (b) fails at its site. Thus cubic symmetry of the crystal does not suffice; the argument requires it about each dipole. The models differ in both the number and the positions of the dipoles, so comparing them does not isolate one cause.

\section*{Part (h): photon energy, heating and the real material}

\textit{Estimate the effect of using a permittivity measured at a photon energy of 2 eV, given a rough electronic oscillator energy of 15 eV. Estimate also the density error after heating by 300 K, for a linear expansion coefficient of about $5\times10^{-7}$ K$^{-1}$. What confidence does the answer to (d) deserve?}

\textbf{Answer.} Model the electrons of a unit by an undamped charge $q$ of mass $m$ bound with frequency $\omega_0$. In a local field $E_0\cos\omega t$,
\begin{equation}
m\ddot s+m\omega_0^2s=qE_0\cos\omega t .
\end{equation}
The trial solution $s=s_0\cos\omega t$ gives $m(\omega_0^2-\omega^2)s_0=qE_0$. Since $\alpha=qs_0/E_0$,
\begin{equation}
\alpha(\omega)=\frac{q^2/m}{\omega_0^2-\omega^2}
=\frac{\alpha(0)}{1-\omega^2/\omega_0^2}.
\end{equation}
Photon energy is proportional to frequency, so the factor is $1/(1-2^2/15^2)=1.018$. A value inferred at 2 eV is about 1.8\% above the zero-frequency electronic polarisability. The formula fails near resonance, where absorption cannot be neglected. Within the relation \eqref{cm} the local field moves the resonance of $\varepsilon$ below $\omega_0$, to the frequency at which $4\pi N\alpha(\omega)/3=1$. Taking the $\alpha$ of part (d) as the value at 2 eV, so that $\alpha(0)=2.911/1.018$ \AA$^3$, this is at about 12.9 eV instead of 15 eV. The same convention is used for the oxygen model below. Without cubic symmetry about each dipole, \eqref{spectral} has a pole wherever $a(\omega)\lambda_m=1$ with $w_m>0$, and a negative $\lambda_m$ places it above $\omega_0$. The oxygen model of part (g) has two poles, near 11.5 and 16.8 eV. None of these model energies should be read as the absorption edge of silica.

For small expansion the volume grows by three times the linear strain, here $3\times5\times10^{-7}\times300=0.045\%$. By \eqref{sens}, using the cold density with an unchanged permittivity makes the inferred $\alpha$ too small by this amount. If instead $\alpha$ stayed fixed, expansion would lower $\varepsilon$. The refractive index of real silica rises on heating near room temperature, so its polarisability must rise as well. The density estimate does not include that effect.

The input values are typical of dense silica glass and good thermal oxide. A porous deposited film can have a markedly lower $N$, and its own density and permittivity must then be used together. Even so, the relation is only approximate if the pores are much larger than a formula unit, because the local field then differs from the one derived in part (c). Among the corrections estimated here for the electronic value, the largest comes from placing the dipoles on the oxygens: it lowers $\alpha$ by 8.3\% in an idealised network with straight Si--O--Si bonds. That network has Si--O distances of only 1.55 \AA, whereas the bonds in the glass are bent and about 1.61 \AA\ long. The shift depends on how they are bent. At the same density, an ordered rotation of the tetrahedra gives about 5\%, comparable to the rounding effect, while bending in random directions, which distorts the tetrahedra, gives about 8.5\%. Rounding of the data moves $\alpha$ by up to about 6\%. Overlap of electron clouds and charge transfer between atoms are absent from all these models, and their effect has not been estimated. The value 2.9 \AA$^3$ is therefore an effective parameter that reproduces the given optical permittivity at the given density. It need not stay fixed when the density or temperature changes, and its second digit is not secure as a microscopic property. Further digits are listed in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
optical permittivity (input): 2.1
formula units (input): 2.2e+22 cm^-3
same density: 0.0220 angstrom^-3
rough mass density (input): 2.2 g/cm^3
molar mass (input): 60.08 g/mol
density from mass: 2.205e+22 cm^-3
volume per formula unit: 45.45 angstrom^3
(eps-1)/(eps+2): 0.26829
4 pi N/3: 0.09215 angstrom^-3
POLARISABILITY: 2.911 angstrom^3
POLARISABILITY: 19.65 bohr^3
local field / average field: 1.3667
alpha if local field ignored: 3.979 angstrom^3
eps, solved simple cubic: 2.100000
eps, solved diamond: 2.100000
cavity field / P: 4.18879
lattice stretch tested: 10 %
its inner field / cavity field: -0.282
input rounding, lowest alpha: 2.75 angstrom^3
input rounding, highest alpha: 3.08 angstrom^3
rough static permittivity (input): 3.9
alpha with ionic part: 5.33 angstrom^3
ionic part alone: 2.42 angstrom^3
disorder: centres per box: 64
disorder: number of boxes: 5
disorder: smallest separation: 3.0 angstrom
disorder: mean alpha: 2.856 angstrom^3
disorder: spread between boxes: 0.004 angstrom^3
disorder: shift of alpha: -1.9 %
oxygen model: cubic cell edge: 7.138 angstrom
oxygen model: alpha per SiO2: 2.669 angstrom^3
oxygen model: shift: -8.3 %
rough oscillator energy (input): 15 eV
photon energy (input): 2 eV
dispersion: rise of alpha: 1.81 %
rough linear expansion (input): 5.0e-07 K^-1
heating (input): 300 K
density error after heating, in alpha: 0.045 %
\end{verbatim}
